# Why patchy fixed charge does not imitate interface states in high-low capacitance: a program that tests the result

```python
"""High-low capacitance of a p-type MOS capacitor with patchy fixed charge.
Result under test: without interface states,
  C_L - C_H = (q^2/kT) * area average of integral n*phi_L*phi_H dy,
so 0 <= C_L - C_H <= q^2 N_n/kT, which is negligible if all patches are depleted
and well short of strong inversion.
C_L: all carriers follow the ac signal; C_H: electrons (and states) are frozen.
phi_L, phi_H: ac potential per unit gate signal; n: dc electron density;
N_n: electron sheet density. Gate voltage V is counted from ideal flat band.
Lengths in cm, capacitances in F/cm^2, potentials in V, densities in cm^-3.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy import constants as const

q = const.e
kB_eV = const.k / const.e
eps0 = const.epsilon_0 / 100.0
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
t_ox = 10e-7
C_ox = eps_ox / t_ox
N_A = 1e16
ni_300 = 1e10
gap_eV = 1.12


class Capacitor:
    """Finite-volume Poisson solver; columns of fixed charge repeat laterally."""

    def __init__(self, fixed, dx=1e-6, T=300.0, D_it=0.0):
        fixed = np.asarray(fixed, float)
        nx = len(fixed)
        self.beta = 1.0 / (kB_eV * T)
        ni = ni_300 * (T / 300.0) ** 1.5 * np.exp(
            -0.5 * gap_eV * (self.beta - 1.0 / (kB_eV * 300.0)))
        self.n0 = ni**2 / N_A
        self.phi_F = np.log(N_A / ni) / self.beta
        n_ox = 5
        steps, depth, h = [], 0.0, 0.3e-7
        while depth < 900e-7:
            steps.append(h)
            depth += h
            h = min(1.05 * h, 6e-7)
        h = np.array([t_ox / n_ox] * n_ox + steps)
        silicon = np.arange(len(h)) >= n_ox
        eps = np.where(silicon, eps_si, eps_ox)
        g = eps / h
        vertical = sp.diags([-g[1:-1], g[:-1] + g[1:], -g[1:-1]], [-1, 0, 1])
        eye = np.eye(nx)
        ring = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
        eh = 0.5 * ((eps * h)[:-1] + (eps * h)[1:])
        self.L = ((sp.kron(vertical, sp.identity(nx))
                   + sp.kron(sp.diags(eh), sp.csr_matrix(ring / dx**2))) / nx).tocsc()
        m = len(h) - 1
        hs = h * silicon
        self.w = np.repeat(0.5 * (hs[:-1] + hs[1:]), nx) / nx
        self.gate = np.zeros(m * nx)
        self.gate[:nx] = g[0] / nx
        self.surface = slice((n_ox - 1) * nx, n_ox * nx)
        self.sheet = np.zeros(m * nx)
        self.sheet[self.surface] = q * fixed / nx
        self.trap = np.zeros(m * nx)
        self.trap[self.surface] = q * D_it / nx

    def electrons(self, psi):
        return self.n0 * np.exp(self.beta * psi)

    def solve(self, V, start=None, frozen_at=None):
        psi = np.zeros(len(self.w)) if start is None else start.copy()
        for _ in range(300):
            p = N_A * np.exp(-self.beta * psi)
            ref = psi if frozen_at is None else frozen_at
            n = self.electrons(ref)
            residual = (self.gate * V - self.L @ psi + self.sheet
                        - self.trap * (ref - self.phi_F)
                        + q * self.w * (p - N_A - n + self.n0))
            slope = q * self.beta * self.w * p
            if frozen_at is None:
                slope = slope + q * self.beta * self.w * n + self.trap
            step = spsolve((self.L + sp.diags(slope)).tocsc(), residual)
            psi = psi + np.clip(step, -0.1, 0.1)
            if np.max(np.abs(step)) < 1e-9:
                return psi
        raise RuntimeError("Poisson iteration did not converge")

    def small_signal(self, V, start=None):
        psi = self.solve(V, start)
        a = q * self.beta * self.w * self.electrons(psi)
        hole = q * self.beta * self.w * N_A * np.exp(-self.beta * psi)
        K_H = (self.L + sp.diags(hole)).tocsc()
        K_L = (K_H + sp.diags(a + self.trap)).tocsc()
        f_L, f_H = spsolve(K_L, self.gate), spsolve(K_H, self.gate)
        total = self.gate.sum()
        return dict(psi=psi, psi_s=psi[self.surface], a=a, K_L=K_L, f_L=f_L,
                    CL=total - self.gate @ f_L, CH=total - self.gate @ f_H,
                    diff=np.sum((a + self.trap) * f_L * f_H),
                    N_n=np.sum(self.w * self.electrons(psi)), bound=a.sum())

    def from_gate_charge(self, V, dV=5e-4):
        """C_L and C_H from nonlinear solutions at two gate voltages."""
        psi = self.solve(V)
        out = []
        for frozen in (None, psi):
            Q = [self.gate @ (v - self.solve(v, psi, frozen))
                 for v in (V + dV, V - dV)]
            out.append((Q[0] - Q[1]) / (2 * dV))
        return out


def high_low(CL, CH):
    """Interface-state density read from the two capacitances, cm^-2 eV^-1."""
    return (CL * C_ox / (C_ox - CL) - CH * C_ox / (C_ox - CH)) / q


fractions = np.array([0.25, 0.50, 0.25])
charges = np.array([1e11, 4e11, 7e11])
mean_charge = fractions @ charges


def patchy(V, T=300.0, D_it=0.0):
    parts = [Capacitor([N], T=T, D_it=D_it).small_signal(V) for N in charges]
    CL, CH, diff, bound = [sum(f * s[k] for f, s in zip(fractions, parts))
                           for k in ("CL", "CH", "diff", "bound")]
    D = diff / ((1 - CL / C_ox) * (1 - CH / C_ox)) / q
    return dict(CL=CL, CH=CH, diff=diff, bound=bound, D=D, parts=parts)


# Closed charge formula for one uniform patch against the grid solver
ideal = Capacitor([0.0])
b = ideal.beta


def silicon_charge(psi):
    F2 = (np.exp(-b * psi) + b * psi - 1
          + ideal.n0 / N_A * (np.exp(b * psi) - b * psi - 1))
    return -np.sign(psi) * np.sqrt(2 * eps_si * q * N_A / b * F2)


for V, N in ((-0.2, 1e11), (0.2, 4e11), (0.5, 7e11), (0.7, 7e11)):
    root = brentq(lambda s: V - s + (silicon_charge(s) + q * N) / C_ox, -0.5, 1.2)
    d = 1e-5
    C_s = -(silicon_charge(root + d) - silicon_charge(root - d)) / (2 * d)
    C_formula = C_s * C_ox / (C_s + C_ox)
    grid = Capacitor([N]).small_signal(V)
    assert abs(grid["CL"] / C_formula - 1) < 5e-3
    shifted = ideal.small_signal(V + q * N / C_ox)
    assert abs(grid["CL"] / shifted["CL"] - 1) < 1e-7

# Patchy capacitor against a uniform one with the same mean charge
biases = (-0.2, 0.2, 0.5)
patch = {V: patchy(V) for V in biases}
uniform = {V: Capacitor([mean_charge]).small_signal(V) for V in biases}
uniform_D = {V: high_low(uniform[V]["CL"], uniform[V]["CH"]) for V in biases}
for V in biases:
    r = patch[V]
    assert 0 <= r["diff"] <= r["bound"]
    assert abs(high_low(r["CL"], r["CH"]) - r["D"]) < 1e-4 * r["D"] + 1e4
assert patch[-0.2]["D"] < 1e8 and patch[0.2]["D"] < 1e8
assert patch[0.5]["D"] > 5e9 and patch[0.5]["D"] > 10 * uniform_D[0.5]
assert all(0 < s["psi_s"][0] < 2 * ideal.phi_F for s in patch[0.2]["parts"])

# Stripes finer than the depletion width: parallel patches fail, identity holds
stripes = Capacitor([1e11] * 8 + [7e11] * 8, dx=6.25e-7)
s_dep = stripes.small_signal(0.2)
pair = [Capacitor([N]).small_signal(0.2) for N in (1e11, 7e11)]
C_pair = 0.5 * (pair[0]["CL"] + pair[1]["CL"])
assert abs(s_dep["CL"] / C_pair - 1) > 0.01
D_stripes = s_dep["diff"] / ((1 - s_dep["CL"] / C_ox) * (1 - s_dep["CH"] / C_ox)) / q
CL_dir, CH_dir = stripes.from_gate_charge(0.2)
assert abs(high_low(CL_dir, CH_dir)) < 1e8 and D_stripes < 1e8
s_inv = stripes.small_signal(0.6)
CL_dir, CH_dir = stripes.from_gate_charge(0.6)
diff_dir = CL_dir - CH_dir
assert abs(diff_dir / s_inv["diff"] - 1) < 3e-3
assert 0 < diff_dir < s_inv["bound"]

# Electrons of fixed number that may redistribute: result lies in between
a, f_L = s_inv["a"], s_inv["f_L"]
y = spsolve(s_inv["K_L"], a)
f_R = f_L + y * (a @ f_L) / (a.sum() - a @ y)
C_R = stripes.gate.sum() - stripes.gate @ f_R
assert s_inv["CH"] < C_R < s_inv["CL"]

# Control: true interface states are found in spite of the patches
D_true = 5e10
control = patchy(0.2, D_it=D_true)
D_found = high_low(control["CL"], control["CH"])
assert abs(D_found / D_true - 1) < 0.01

# Ideal curves, smearing widths, and the Terman reading of the C_H shape
V_tab = np.arange(-1.2, 1.1001, 0.02)
rows, start = [], None
for V in V_tab:
    s = ideal.small_signal(V, start)
    start = s["psi"]
    rows.append((s["CL"], s["CH"], s["psi_s"][0]))
CL0, CH0, psi0 = [CubicSpline(V_tab, col) for col in np.array(rows).T]


def smeared(curve, V, order=0):
    return sum(f * curve(V + q * N / C_ox, order) for f, N in zip(fractions, charges))


def width(curve):
    edge = [brentq(lambda V: curve(V) - c * C_ox, -1.1, 0.3) for c in (0.8, 0.2)]
    return edge[1] - edge[0]


w_uniform = width(lambda V: CL0(V + q * mean_charge / C_ox))
w_L = width(lambda V: smeared(CL0, V))
w_H = width(lambda V: smeared(CH0, V))
assert w_L > 1.1 * w_uniform and abs(w_L - w_H) < 1e-4


def terman(C, dC_dV):
    V0 = brentq(lambda V: CH0(V) - C, -1.1, 0.6)
    return C_ox / q / psi0(V0, 1) * (CH0(V0, 1) / dC_dV - 1)


terman_D = {V: terman(smeared(CH0, V), smeared(CH0, V, 1)) for V in (-0.2, 0.2)}
assert terman_D[-0.2] > 1e10 and terman_D[0.2] < -1e10
with_states = Capacitor([mean_charge], D_it=D_true)
C_m, C_0, C_p = [with_states.small_signal(V)["CH"] for V in (0.195, 0.2, 0.205)]
terman_control = terman(C_0, (C_p - C_m) / 0.01)
assert abs(terman_control / D_true - 1) < 0.05

# Size of what the model leaves out, for the all-depletion bias
hot = patchy(0.2, T=400.0)
assert hot["D"] > 100 * patch[0.2]["D"]
r = patch[0.2]
D_mismatch = high_low(1.001 * r["CH"], r["CH"])
surf = np.array([s["psi_s"][0] for s in r["parts"]])
E_ox = np.max(np.abs(0.2 - surf)) / t_ox
E_si = -silicon_charge(surf[-1]) / eps_si
hbar, m_e = const.hbar, const.m_e
wkb = 2 * np.sqrt(2 * 0.4 * m_e * 3.1 * q) / hbar * t_ox * 1e-2
m_z = 0.92 * m_e
E_conf = ((hbar**2 / (2 * m_z)) ** (1 / 3)
          * (9 * np.pi / 8 * q * E_si * 100) ** (2 / 3)) / q
N_v = 2 * (m_e * const.k * 300 / (2 * np.pi * hbar**2)) ** 1.5 * 1e-6
omega_tau = 2 * np.pi * 1e6 * eps_si / (q * 400 * N_A)
depletion_width = np.sqrt(2 * eps_si * surf[1] / (q * N_A))

print(f"oxide {t_ox*1e7:.0f} nm, acceptors {N_A:.0e} cm^-3, n_i {ni_300:.0e} cm^-3, 300 K")
print(f"oxide capacitance C_ox = {C_ox*1e9:.1f} nF/cm2")
print(f"thermal voltage = {1e3/b:.2f} mV; bulk potential phi_F = {ideal.phi_F:.3f} V")
print(f"strong-inversion band bending 2 phi_F = {2*ideal.phi_F:.3f} V")
for i, (f, N) in enumerate(zip(fractions, charges)):
    s = r["parts"][i]
    print(f"patch {i+1}: area {100*f:.0f} %, N_f {N:.0e} cm^-2, shift {-q*N/C_ox:.3f} V")
    print(f"  at V=0.2 V: band bending {surf[i]:.3f} V, N_n {s['N_n']:.2e} cm^-2")
    print(f"  at V=0.5 V: band bending {patch[0.5]['parts'][i]['psi_s'][0]:.3f} V,"
          f" N_n {patch[0.5]['parts'][i]['N_n']:.2e} cm^-2")
for V in biases:
    p, u = patch[V], uniform[V]
    print(f"V={V:.1f} V patchy: C_L {p['CL']*1e9:.3f}, C_H {p['CH']*1e9:.3f} nF/cm2")
    print(f"  C_L-C_H {p['diff']*1e9:.2e}, bound {p['bound']*1e9:.2e} nF/cm2")
    print(f"  high-low density {p['D']:.2e} cm^-2 eV^-1")
    print(f"  uniform: C_L {u['CL']*1e9:.3f} nF/cm2")
print(f"uniform, V=0.5 V: high-low density {uniform_D[0.5]:.2e} cm^-2 eV^-1")
print(f"width 0.8 to 0.2 C_ox: uniform {w_uniform:.3f} V,"
      f" patchy C_L {w_L:.3f} V, C_H {w_H:.3f} V")
for V in terman_D:
    print(f"Terman false density at V={V:.1f} V: {terman_D[V]:.2e} cm^-2 eV^-1")
print(f"control, true density {D_true:.1e}: high-low with patches {D_found:.3e},")
print(f"  Terman without patches {terman_control:.3e} cm^-2 eV^-1")
print(f"50 nm stripes, V=0.2 V: C_L {s_dep['CL']*1e9:.3f},"
      f" parallel sum {C_pair*1e9:.3f} nF/cm2")
print(f"  high-low density {D_stripes:.2e} cm^-2 eV^-1")
print(f"stripes, V=0.6 V: C_L-C_H from gate charge {diff_dir*1e9:.4f},"
      f" identity {s_inv['diff']*1e9:.4f} nF/cm2")
print(f"  bound {s_inv['bound']*1e9:.4f} nF/cm2; C_H {s_inv['CH']*1e9:.4f},")
print(f"  redistributing {C_R*1e9:.4f}, C_L {s_inv['CL']*1e9:.4f} nF/cm2")
print(f"400 K, V=0.2 V: high-low density {hot['D']:.2e} cm^-2 eV^-1")
print(f"0.1 % capacitance mismatch, V=0.2 V: {D_mismatch:.2e} cm^-2 eV^-1")
print(f"largest oxide field at V=0.2 V: {E_ox*1e-6:.3f} MV/cm")
print(f"tunnelling exponent (3.1 eV, 0.4 m_e): {wkb:.0f}")
print(f"electron confinement energy, patch 3: {E_conf*1e3:.1f} meV")
print(f"degeneracy N_A/N_v (hole mass about m_e): {N_A/N_v:.1e}")
print(f"bulk dielectric relaxation omega*tau at 1 MHz (400 cm2/Vs): {omega_tau:.1e}")
print(f"mean spacing of fixed charges: {1e7/np.sqrt(mean_charge):.1f} nm;"
      f" depletion width, patch 2: {depletion_width*1e7:.0f} nm")
print("PASS")
```

It prints:

```
oxide 10 nm, acceptors 1e+16 cm^-3, n_i 1e+10 cm^-3, 300 K
oxide capacitance C_ox = 345.3 nF/cm2
thermal voltage = 25.85 mV; bulk potential phi_F = 0.357 V
strong-inversion band bending 2 phi_F = 0.714 V
patch 1: area 25 %, N_f 1e+11 cm^-2, shift -0.046 V
  at V=0.2 V: band bending 0.181 V, N_n 1.52e+01 cm^-2
  at V=0.5 V: band bending 0.439 V, N_n 1.78e+05 cm^-2
patch 2: area 50 %, N_f 4e+11 cm^-2, shift -0.186 V
  at V=0.2 V: band bending 0.298 V, N_n 9.73e+02 cm^-2
  at V=0.5 V: band bending 0.563 V, N_n 1.89e+07 cm^-2
patch 3: area 25 %, N_f 7e+11 cm^-2, shift -0.325 V
  at V=0.2 V: band bending 0.420 V, N_n 8.74e+04 cm^-2
  at V=0.5 V: band bending 0.688 V, N_n 2.11e+09 cm^-2
V=-0.2 V patchy: C_L 157.377, C_H 157.377 nF/cm2
  C_L-C_H 3.43e-10, bound 6.32e-09 nF/cm2
  high-low density 7.23e+00 cm^-2 eV^-1
  uniform: C_L 155.284 nF/cm2
V=0.2 V patchy: C_L 48.996, C_H 48.996 nF/cm2
  C_L-C_H 1.00e-04, bound 1.38e-04 nF/cm2
  high-low density 8.51e+05 cm^-2 eV^-1
  uniform: C_L 47.569 nF/cm2
V=0.5 V patchy: C_L 38.116, C_H 35.584 nF/cm2
  C_L-C_H 2.53e+00, bound 3.32e+00 nF/cm2
  high-low density 1.98e+10 cm^-2 eV^-1
  uniform: C_L 35.370 nF/cm2
uniform, V=0.5 V: high-low density 6.94e+08 cm^-2 eV^-1
width 0.8 to 0.2 C_ox: uniform 0.487 V, patchy C_L 0.543 V, C_H 0.543 V
Terman false density at V=-0.2 V: 1.05e+12 cm^-2 eV^-1
Terman false density at V=0.2 V: -1.46e+11 cm^-2 eV^-1
control, true density 5.0e+10: high-low with patches 5.003e+10,
  Terman without patches 4.975e+10 cm^-2 eV^-1
50 nm stripes, V=0.2 V: C_L 47.570, parallel sum 50.423 nF/cm2
  high-low density 6.02e+04 cm^-2 eV^-1
stripes, V=0.6 V: C_L-C_H from gate charge 5.1606, identity 5.1604 nF/cm2
  bound 6.6628 nF/cm2; C_H 32.9118,
  redistributing 32.9137, C_L 38.0722 nF/cm2
400 K, V=0.2 V: high-low density 1.88e+09 cm^-2 eV^-1
0.1 % capacitance mismatch, V=0.2 V: 4.15e+08 cm^-2 eV^-1
largest oxide field at V=0.2 V: 0.220 MV/cm
tunnelling exponent (3.1 eV, 0.4 m_e): 114
electron confinement energy, patch 3: 18.5 meV
degeneracy N_A/N_v (hole mass about m_e): 4.0e-04
bulk dielectric relaxation omega*tau at 1 MHz (400 cm2/Vs): 1.0e-05
mean spacing of fixed charges: 15.8 nm; depletion width, patch 2: 196 nm
PASS
```
